# Fitting a harmonic force constant to thermal forces in a double well

## Four positions and four forces

Take a particle with two places to rest, at $x=-3$ and $x=3$. Near each it is held by a spring of stiffness $K=1$, in dimensionless units. Suppose that it is found once at each of the positions $-4,-2,2,4$. The force is minus the displacement from the nearer rest point:

- at $x=4$ the force is $F=-1$;
- at $x=2$ it is $F=1$;
- at $x=-2$ it is $F=-1$;
- at $x=-4$ it is $F=1$.

Now describe these forces by one spring attached to the origin, $F\approx-kx$. Least squares minimises

$$S(k)=\sum_i(F_i+kx_i)^2 .$$

Its derivative is $2\sum_i x_i(F_i+kx_i)$. Setting this to zero gives

$$k=-\frac{\sum_i x_iF_i}{\sum_i x_i^2}
=-\frac{-4+2+2-4}{16+4+4+16}=\frac{4}{40}=0.1 .$$

The second derivative, $2\sum_i x_i^2$, is positive, so this is the minimum. The fitted spring is ten times softer than either real one.

The number has a thermal meaning. Each position lies one unit from its rest point. In a classical spring of stiffness $K$ the mean-square excursion is $k_BT/K$, so the four points imitate a temperature with $k_BT=1$. Their mean-square distance from the origin is $40/4=10$, and

$$\frac{k_BT}{\langle x^2\rangle}=\frac{1}{10}=k .$$

The same happens for any narrow pair of wells at $\pm u_0$. In the right-hand well write $x=u_0+\delta$ and $F=-K\delta$, with $\langle\delta\rangle=0$ and $\langle\delta^2\rangle=k_BT/K$. Then

$$\langle xF\rangle=-Ku_0\langle\delta\rangle-K\langle\delta^2\rangle=-k_BT,$$

and the left-hand well gives the same value by reflection. The stiffness $K$ has cancelled from the numerator of the fit, leaving the thermal energy. The next step removes the assumption of narrow parabolic wells.

## The quartic double well

Let

$$V(x)=E_b\left[\left(\frac{x}{u_0}\right)^2-1\right]^2,
\qquad F=-V'(x),$$

where $E_b$ is the barrier height and $\pm u_0$ are the minima. Expanding the square and differentiating gives

$$F=ax-bx^3,\qquad a=\frac{4E_b}{u_0^2},\qquad b=\frac{4E_b}{u_0^4}.$$

The curvature $V''=-a+3bx^2$ is $-a$ at the barrier and $2a$ in each well.

Classical canonical sampling means that positions have the density $p(x)=e^{-V/k_BT}/Z$, with $Z$ its normalisation. For averages over this density the fit is

$$k=-\frac{\langle xF\rangle}{\langle x^2\rangle}.$$

Differentiating the density gives $p'=-V'p/(k_BT)=Fp/(k_BT)$, so $Fp=k_BT\,p'$. Integration by parts then yields

$$\langle xF\rangle=k_BT\int_{-\infty}^{\infty}xp'\,dx
=k_BT\left([xp]_{-\infty}^{\infty}-\int_{-\infty}^{\infty}p\,dx\right)=-k_BT .$$

The boundary term vanishes because $p$ falls as the exponential of $-x^4$. Therefore

$$\boxed{k=\frac{k_BT}{\langle x^2\rangle}} .$$

The quartic shape was needed just for the boundary term. The result holds for any smooth one-dimensional potential for which $p$ can be normalised, $\langle x^2\rangle$ is finite and $xp$ vanishes at both ends. For the symmetric double well an added intercept would be zero, since $\langle x\rangle=\langle F\rangle=0$.

The fitted spring reproduces the mean-square displacement of the true distribution, because a classical spring $k$ has $\langle x^2\rangle=k_BT/k$. It need not reproduce the forces. Using $\langle xF\rangle=-k\langle x^2\rangle$, the mean-square residual is

$$\langle(F+kx)^2\rangle=\langle F^2\rangle+2k\langle xF\rangle+k^2\langle x^2\rangle
=\langle F^2\rangle-k^2\langle x^2\rangle .$$

A second integration by parts gives $\langle F^2\rangle=k_BT\int p'F\,dx=-k_BT\langle F'\rangle=k_BT\langle V''\rangle$. The fraction of the force variance explained by the line is therefore

$$R^2=\frac{k^2\langle x^2\rangle}{\langle F^2\rangle}
=\frac{k\,k_BT}{k_BT\langle V''\rangle}=\frac{k}{\langle V''\rangle}.$$

## How the constant depends on temperature

Put $y=(x/u_0)^2$ and $z=\sqrt{2E_b/k_BT}$. Then $V/k_BT=z^2(y-1)^2/2$, and on the positive half-line $dx=(u_0/2)\,y^{-1/2}dy$. With $t=zy$ the exponent becomes $-t^2/2+zt-z^2/2$. The last term and the common factors cancel between numerator and denominator:

$$\langle x^2\rangle=\frac{u_0^2}{z}\,\frac{J_{3/2}}{J_{1/2}},\qquad
J_\nu=\int_0^\infty t^{\nu-1}e^{-t^2/2+zt}\,dt .$$

This integral defines a parabolic cylinder function $D$ through $J_\nu=\Gamma(\nu)e^{z^2/4}D_{-\nu}(-z)$. Since $\Gamma(3/2)/\Gamma(1/2)=1/2$,

$$\langle x^2\rangle=\frac{u_0^2}{2z}\,\frac{D_{-3/2}(-z)}{D_{-1/2}(-z)} .$$

**Cold limit.** When $k_BT\ll E_b$, write $y=1+\eta$. The weight of $\eta$ is a Gaussian of variance $k_BT/2E_b$ times $y^{-1/2}\approx1-\eta/2$. To leading order $\langle\eta\rangle=-\tfrac12\langle\eta^2\rangle=-k_BT/4E_b$, so

$$\langle x^2\rangle\approx u_0^2\left(1-\frac{k_BT}{4E_b}\right),\qquad
k\approx\frac{k_BT}{u_0^2}\left(1+\frac{k_BT}{4E_b}\right).$$

In classical sampling the constant goes to zero on cooling although each well stays stiff; quantum zero-point motion would keep it above zero. It measures how far the particle is from the origin, not how tightly a well holds it.

**Hot limit.** When $k_BT\gg E_b$, $z$ tends to zero and $J_\nu\to2^{\nu/2-1}\Gamma(\nu/2)$. The ratio of integrals becomes $\sqrt2\,\Gamma(3/4)/\Gamma(1/4)$, and

$$k\to\frac{\sqrt{E_bk_BT}}{u_0^2}\,\frac{\Gamma(1/4)}{\Gamma(3/4)} .$$

## The procedure and its statistical error

1. Draw positions $x_i$ from the canonical density at temperature $T$.
2. Evaluate the force $F_i$ at each position.
3. Fit $F=-kx$ by least squares, giving $k_F=-\sum x_iF_i/\sum x_i^2$.
4. Compare with $k_x=k_BT/\overline{x^2}$, where the bar is the sample mean.

The two estimates agree for canonical averages, but in a finite sample $-\overline{xF}$ differs from $k_BT$ by noise. To find the noise of the fit, subtract the true $k$:

$$k_F-k=-\frac{\sum_ix_i(F_i+kx_i)}{\sum_ix_i^2}.$$

The summand has zero mean. For $N$ independent samples, to leading order in $1/\sqrt N$, the standard errors are

$$\sigma_F=\frac{\sqrt{\langle x^2(F+kx)^2\rangle}}{\sqrt N\,\langle x^2\rangle},\qquad
\sigma_x=\frac{k\sqrt{\langle x^4\rangle-\langle x^2\rangle^2}}{\sqrt N\,\langle x^2\rangle}.$$

The second follows from the relative error of $\overline{x^2}$, which is also that of its reciprocal.

In deep wells these differ greatly. There $F\approx-K\delta$ with $K=2a=8E_b/u_0^2$, and $kx$ is small beside the typical force. Hence $\sqrt N\sigma_F\approx\sqrt{Kk_BT}/u_0=\sqrt{8E_bk_BT}/u_0^2$. The variance of $x^2=u_0^2y$ is $u_0^4k_BT/2E_b$, so $\sqrt N\sigma_x\approx(k_BT/u_0^2)\sqrt{k_BT/2E_b}$. Dividing,

$$\frac{\sigma_F}{\sigma_x}\to\frac{4E_b}{k_BT}.$$

Large restoring forces of both signs nearly cancel in $\sum xF$, and the small remainder is what the fit must find.

For several coordinates the same integration by parts gives $\langle F_ix_j\rangle=-k_BT\delta_{ij}$. Minimising $\langle|\mathbf F+\mathsf K\mathbf x|^2\rangle$ requires $\mathsf K\langle\mathbf x\mathbf x^T\rangle=-\langle\mathbf F\mathbf x^T\rangle=k_BT\,\mathsf I$. With $\mathsf C=\langle\mathbf x\mathbf x^T\rangle$ invertible, $\mathsf K=k_BT\,\mathsf C^{-1}$.

## An oxide soft mode

In cubic zirconia, a high-permittivity oxide, columns of oxygen atoms can shift alternately up and down to form the tetragonal polymorph. Let $x$ be this shift, with its sign distinguishing the two opposite patterns. Round illustrative values are $u_0=0.03$ nm and $E_b=0.1$ eV for a cell of two formula units. The barrier curvature is $-444$ eV/nm² and the well curvature is 889 eV/nm².

At 300 K, $k_BT=0.02585$ eV. Simpson quadrature gives $\langle x^2\rangle=8.231\times10^{-4}$ nm², hence

$$k=\frac{0.02585}{8.231\times10^{-4}}=31.4\ \text{eV/nm}^2=5.03\ \text{N/m}.$$

The cold formula gives $(0.02585/0.0009)(1+0.0646)=30.6$ eV/nm², about 3% below this.

For the fit itself, 100,000 independent Metropolis walkers were started uniformly within $1.5u_0$ of the origin, moved for 200 steps, and read once. Force constants are in eV/nm², with standard errors:

| $T$ (K) | quadrature | force fit | from $\overline{x^2}$ |
|---:|---:|---:|---:|
| 300 | 31.4 | 31.5 ± 0.5 | 31.38 ± 0.04 |
| 700 | 79.8 | 78.6 ± 0.9 | 80.1 ± 0.2 |
| 1300 | 148.7 | 149.3 ± 1.2 | 148.8 ± 0.4 |

At 300 K a 1% standard error needs about 285,000 samples for the force fit and 1,700 for the displacement formula. The error ratio at equal $N$ is $\sqrt{285000/1710}\approx13$, near the deep-well estimate $4(0.1)/0.02585\approx15$. At 1300 K the sample numbers are about 66,000 and 6,000.

The line explains 4% of the force variance at 300 K and 22% at 1300 K. A well-determined slope can thus belong to a poor force model. The frequency $\sqrt{k/M}/2\pi$, with $M$ the mass of the four moving oxygen atoms, is 1.1 THz at 300 K. Diagonalising the quantum Hamiltonian on a sinc grid gives a level spacing inside the well of 5.5 THz. The fitted constant is not a prediction of that vibration.

## When the sampling or the question changes

**A spread of displacements chosen by hand.** If positions are uniform on $[-L,L]$, then $\langle x^2\rangle=L^2/3$ and $\langle x^4\rangle=L^4/5$. The fit gives

$$k=-\frac{a\langle x^2\rangle-b\langle x^4\rangle}{\langle x^2\rangle}=-a+\frac35bL^2 .$$

No temperature appears. For $L=0.045$ nm this is 156 eV/nm². For $L^2<5u_0^2/3$ it is negative, which canonical sampling cannot give.

**A run trapped in one well.** Let $p$ be normalised on $x>0$, with mean $m$. The product $xp$ still vanishes at $x=0$, so the fit through the origin is unchanged. With an intercept the slope uses the covariance:

$$\int_0^\infty(x-m)Fp\,dx=k_BT\int_0^\infty(x-m)p'\,dx=k_BT[m\,p(0)-1],$$

$$k_{\rm side}=\frac{k_BT[1-m\,p(0)]}{\mathrm{Var}(x)} .$$

This is 555, 471 and 537 eV/nm² at 300, 700 and 1300 K. It does not vary monotonically, and at 300 K it is about eighteen times the constant through the origin. An uncoupled cell stays on one side only briefly: classical transition-state theory gives about 9 ps at 300 K, 1 ps at 700 K and 0.5 ps at 1300 K. The last value is therefore formal, since $k_BT$ there exceeds the barrier. The intercept changes the question from distance about the barrier to fluctuation about the well's mean, with a correction for the density at the cut. That correction, the factor $1-m\,p(0)$, lowers the slope by 4% at 300 K and by 33% at 1300 K.

**The variational harmonic constant.** One may instead choose a centred Gaussian of variance $s=k_BT/k_v$ to minimise the Gibbs–Bogoliubov bound on the free energy. Apart from constants the bound is $-\tfrac12k_BT\ln s-\tfrac12as+\tfrac34bs^2$, using $\langle x^4\rangle=3s^2$. Setting its derivative to zero and multiplying by two gives

$$k_v=\frac{k_BT}{s}=-a+3bs,\qquad k_v^2+ak_v-3bk_BT=0 .$$

The positive root at 300 K is 74 eV/nm², more than twice the force-fit value. Its Gaussian has $\langle x^2\rangle=0.02585/73.9=3.5\times10^{-4}$ nm², less than half the true value. The two constants answer different questions: one averages over the true distribution, the other over its own Gaussian. Centring the Gaussian is also a restriction: at 300 K one centred near $0.94u_0$, inside a single well, brings this upper bound closer to the true free energy, with a constant of about 790 eV/nm².

**Quantum motion.** In an energy eigenstate the average of the commutator of $H$ with $(x\hat p+\hat px)/2$ is zero, where $\hat p$ is the momentum. Since

$$\frac{i}{\hbar}\left[H,\frac{x\hat p+\hat px}{2}\right]=\frac{\hat p^2}{M}-xV',$$

the thermal average obeys $-\langle xF\rangle=2\langle\hat K\rangle$, where $\hat K=\hat p^2/2M$. The fit becomes $2\langle\hat K\rangle/\langle x^2\rangle$. From the computed levels, $2\langle\hat K\rangle/k_BT=1.06$ at 300 K and the fit is 33.5 eV/nm², 7% above the classical value. At 1300 K the excess is 0.4%. The tunnel splitting of the lowest pair, about $7\times10^{-11}$ eV, is negligible beside $k_BT$.

## Coupled cells and the real oxide

The isolated cell crosses between wells, while cells in a crystal influence one another. In a mean-field estimate each cell has energy $V(x)+\tfrac12\kappa(x-m)^2-hx$, with $m=\langle x\rangle$ found self-consistently and $h$ a small applied force. The fit about the mean gives $k_m=k_BT/\mathrm{Var}(x)$, by the same integration by parts on the full line.

The stiffness against displacing all cells together is different, because $m$ follows $h$. A change of the total field $h+\kappa m$ changes the mean by $\mathrm{Var}(x)/k_BT$ times that change, so

$$\frac{dm}{dh}=\frac{1}{k_m}\left(1+\kappa\frac{dm}{dh}\right)
\quad\Longrightarrow\quad\left(\frac{dm}{dh}\right)^{-1}=k_m-\kappa .$$

With the round choice $\kappa=700$ eV/nm², this stiffness at $m=0$ vanishes at 3089 K, the model's ordering temperature. At 1300 K the ordered cell has $m=0.025$ nm. The fit through the origin is 154 eV/nm², close to the uncoupled 149. Yet $k_m=1153$ eV/nm², and the uniform-mode stiffness is $1153-700=453$ eV/nm², three times the isolated-cell value. At 300 K the classical uniform-mode stiffness is 797 eV/nm², about 25 times the isolated-cell value at 300 K; quantum motion lowers it by about 1%.

For real zirconia the cubic–tetragonal change lies very roughly near 2600 K, so the model, treated in mean field, orders about a fifth too high. That excess comes from the mean-field treatment: with the same coupling shared among six neighbours on a cubic lattice, Monte Carlo sampling puts the ordering between 2200 and 2400 K, below the real value. Since $\kappa$ is a chosen round number, neither comparison tests the model against the oxide. The displacement and well depth are illustrative inputs, not computed properties of a particular film. One assumption that fails in an ordered crystal is that of independent cells. For the chosen $\kappa$, the factors of 25 at 300 K and 3 at 1300 K are its mean-field cost if $k$ is read as the uniform-mode stiffness. Correlations between cells change the number too. With $\kappa$ shared equally among six neighbours on a periodic cubic lattice of 216 cells, Monte Carlo sampling gives a uniform-mode stiffness of about 380 eV/nm² at 1300 K, some 17% below the mean-field value. Strain, other modes, the monoclinic polymorph and grain boundaries are left out, and their effect on the number is not estimated here. Bulk zirconia at ambient pressure is monoclinic below roughly 1400 K, so the values at 300 to 1300 K can refer only to material in which the tetragonal form is retained, as in some thin films and small grains.
